**Hessler-Park-Burke relation: energy rate, density returns and a decoy potential**

The program tests dE_xc/dt = ∫ v_xc ∂n/∂t dx, where n is the density, v_xc the exchange-correlation potential and E_xc = ⟨T+W⟩ − T_s − E_H, with T_s the Kohn-Sham kinetic energy and E_H the Hartree energy. The main system is two electrons in a one-dimensional harmonic trap with harmonic repulsion, driven by a 0.3 fs pulse. The program asserts that the rates of ⟨T+W⟩, T_s, E_H and E_xc, found by finite differences, equal the corresponding integrals of potential times ∂n/∂t. It also asserts that E_xc differs when the density returns to its initial form, and that the time integral of the relation gives this difference; the largest one found is 0.238 eV. A grid propagation of the full two-electron wavefunction confirms both the return of the density and the value of E_xc. The slope of the ground-state functional is asserted to reproduce the initial v_xc, whose curvature takes other values at the later returns. A decoy potential that contributes nothing to the relation is shown to misplace up to 0.24 electrons. A separate run with soft-Coulomb repulsion and a dipole drive obtains v_xc by inverting the density and current, and both sides of the relation agree within 0.2 percent of the largest rate.

## Numerical verification

```python
"""
Result under test: for E_xc(t) = <T+W> - T_s - E_H, defined by subtraction,
    dE_xc/dt = integral v_xc(x,t) dn(x,t)/dt dx,
although v_xc is not the derivative of a functional of the instantaneous n.
Model: two electrons (singlet) in one dimension, trap v = k(t) x^2/2,
repulsion w = -lam (x1-x2)^2/2.  a, b: widths of the Gaussians in
(x1+x2)/sqrt2 and (x1-x2)/sqrt2; sigma: width of the density; T_s: kinetic
energy of the Kohn-Sham orbital; k_s, k_xc: curvatures of v_s and v_xc.
A soft-Coulomb system with a dipole drive tests the relation more generally.
All internal quantities are in atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq

EV = sc.physical_constants["Hartree energy in eV"][0]
ANG = sc.physical_constants["Bohr radius"][0] * 1e10
FS = sc.physical_constants["atomic unit of time"][0] * 1e15
CURV = EV / ANG**2
RATE = EV / FS

omega_cm, omega_rel = 10.0 / EV, 6.0 / EV
k0 = omega_cm**2
lam = (k0 - omega_rel**2) / 2
pulse, strength = 0.3 / FS, 0.5
t_end = 1.2 / FS


def trap(t):
    on = np.where(np.asarray(t) < pulse, 1.0, 0.0)
    return k0 * (1 + strength * on * np.sin(np.pi * t / pulse)**2)


def width_equations(t, y):
    a, da, b, db = y
    k = float(trap(t))
    return [da, 1 / (4 * a**3) - k * a,
            db, 1 / (4 * b**3) - (k - 2 * lam) * b]


a0, b0 = np.sqrt(1 / (2 * omega_cm)), np.sqrt(1 / (2 * omega_rel))
widths = solve_ivp(width_equations, (0, t_end + 1), [a0, 0, b0, 0],
                   method="DOP853", rtol=1e-12, atol=1e-13,
                   max_step=0.2, dense_output=True).sol


def model(t):
    """Widths, curvatures and energies of the Gaussian solution."""
    a, da, b, db = widths(t)
    k = trap(t)
    dda = 1 / (4 * a**3) - k * a
    ddb = 1 / (4 * b**3) - (k - 2 * lam) * b
    s = np.sqrt((a**2 + b**2) / 2)
    ds = (a * da + b * db) / (2 * s)
    dds = ((da**2 + a * dda + db**2 + b * ddb) / 2 - ds**2) / s
    ks = 1 / (4 * s**4) - dds / s
    tw = (1/(4*a**2) + da**2 + 1/(4*b**2) + db**2) / 2 - lam * b**2
    ts = 1 / (4 * s**2) + ds**2
    eh = -2 * lam * s**2
    return dict(s=s, ds=ds, ks=ks, kxc=ks - k + 2 * lam,
                tw=tw, ts=ts, eh=eh, exc=tw - ts - eh)


# ---------- grid tools ----------
N, dx = 96, 0.3
x = (np.arange(N) - N // 2) * dx
p = 2 * np.pi * np.fft.fftfreq(N, dx)
X1, X2 = x[:, None], x[None, :]
P2 = p[:, None]**2 + p[None, :]**2


def gauss_density(s):
    return 2 * np.exp(-x**2 / (2 * s**2)) / np.sqrt(2 * np.pi * s**2)


def derivative(f, order):
    return np.fft.ifft((1j * p)**order * np.fft.fft(f)).real


def propagate(psi, potential, w, dt, steps, keep):
    """Split-operator evolution of the two-electron wavefunction."""
    kinetic = np.exp(-0.5j * dt * P2)
    pair = np.exp(-0.5j * dt * w)
    saved = {}
    for m in range(steps + 1):
        if m in keep:
            saved[m] = psi.copy()
        if m == steps:
            break
        one = np.exp(-0.5j * dt * potential((m + 0.5) * dt))
        half = pair * one[:, None] * one[None, :]
        psi = half * np.fft.ifft2(kinetic * np.fft.fft2(half * psi))
    return saved


def density_current(psi):
    grad = np.fft.ifft(1j * p[:, None] * np.fft.fft(psi, axis=0), axis=0)
    n = 2 * np.sum(abs(psi)**2, axis=1) * dx
    j = 2 * np.sum((psi.conj() * grad).imag, axis=1) * dx
    return n, j


def xc_energy(psi, w):
    """E_xc by subtraction, straight from the wavefunction."""
    n, j = density_current(psi)
    weight = abs(np.fft.fft2(psi))**2
    kin = 0.5 * np.sum(P2 * weight) / np.sum(weight)
    pair = np.sum(abs(psi)**2 * w) * dx**2
    root = np.sqrt(n)
    ts = 0.5 * np.sum(derivative(root, 1)**2 + j**2 / (n + 1e-300)) * dx
    return kin + pair - ts - 0.5 * n @ w @ n * dx**2


psi0 = np.exp(-(X1 + X2)**2 / (8 * a0**2)
              - (X1 - X2)**2 / (8 * b0**2)).astype(complex)
psi0 /= np.sqrt(np.sum(abs(psi0)**2) * dx**2)
w_harm = -0.5 * lam * (X1 - X2)**2

start = model(0.0)
print("INPUT")
print(f"centre-of-mass quantum {omega_cm*EV:.2f} eV, "
      f"relative quantum {omega_rel*EV:.2f} eV")
print(f"trap curvature k0 {k0*CURV:.4f} eV/A^2, "
      f"repulsion lam {lam*CURV:.4f} eV/A^2")
print(f"pulse length {pulse*FS:.2f} fs, peak stiffening {strength:.2f}")
print(f"initial widths a {a0*ANG:.4f} A, b {b0*ANG:.4f} A, "
      f"sigma {start['s']*ANG:.4f} A")

# ---------- rates during the pulse, by finite differences ----------
t_s, h = 0.10 / FS, 0.002
now, after, before = model(t_s), model(t_s + h), model(t_s - h)
dn = (gauss_density(after["s"]) - gauss_density(before["s"])) / (2 * h)


def slope(name):
    return (after[name] - before[name]) / (2 * h)


def power(curvature):
    return np.sum(0.5 * curvature * x**2 * dn) * dx


pairs = [("d(T+W)/dt", slope("tw"), "-int v dn/dt", -power(trap(t_s))),
         ("dT_s/dt", slope("ts"), "-int v_s dn/dt", -power(now["ks"])),
         ("dE_H/dt", slope("eh"), "int v_H dn/dt", power(-2 * lam)),
         ("dE_xc/dt", slope("exc"), "int v_xc dn/dt", power(now["kxc"]))]
print(f"RATES at t = {t_s*FS:.2f} fs (eV/fs)")
print(f"sigma {now['s']*ANG:.4f} A, dsigma/dt {now['ds']*ANG/FS:.4f} A/fs")
print(f"k {trap(t_s)*CURV:.4f}, k_s {now['ks']*CURV:.4f}, "
      f"k_xc {now['kxc']*CURV:.4f} eV/A^2")
for left, lv, right, rv in pairs:
    print(f"{left} = {lv*RATE:.4f} ; {right} = {rv*RATE:.4f}")
    assert abs(lv - rv) < 1e-6
assert abs(slope("exc")) > 1e-5

# ---------- returns of the density to its initial form ----------
scan = np.linspace(0.05 / FS, t_end, 4000)
gap = model(scan)["s"] - start["s"]
returns = [brentq(lambda t: model(t)["s"] - start["s"],
                  scan[i], scan[i + 1], xtol=1e-12)
           for i in range(len(scan) - 1) if gap[i] * gap[i + 1] < 0]
assert returns
print("SAME DENSITY, DIFFERENT E_xc")
print(f"t 0.0000 fs: E_xc {start['exc']*EV:.4f} eV, "
      f"k_xc {start['kxc']*CURV:.4f} eV/A^2")
for t in returns[:8]:
    m = model(t)
    print(f"t {t*FS:.4f} fs: E_xc {m['exc']*EV:.4f} eV, "
          f"k_xc {m['kxc']*CURV:.4f} eV/A^2")
t_r = max(returns[:8], key=lambda t: abs(model(t)["exc"] - start["exc"]))
back = model(t_r)
change = back["exc"] - start["exc"]
assert abs(change) > 0.01 / EV
assert abs(back["kxc"] - start["kxc"]) * CURV > 0.01
times = np.linspace(0, t_r, 20001)
path = model(times)
work = simpson(2 * path["kxc"] * path["s"] * path["ds"], x=times)
assert abs(work - change) < 1e-6
print(f"largest change, at t = {t_r*FS:.4f} fs: {change*EV:.4f} eV "
      f"= {change:.6f} hartree")
print(f"time integral of int v_xc dn/dt: {work*EV:.4f} eV")
print(f"change of T+W {(back['tw']-start['tw'])*EV:.4f} eV, "
      f"of T_s {(back['ts']-start['ts'])*EV:.4f} eV, "
      f"of E_H {(back['eh']-start['eh'])*EV:.4f} eV")

# the full wavefunction must show the same return and the same E_xc
steps = int(np.ceil(t_r / 0.02))
dt = t_r / steps
saved = propagate(psi0, lambda t: 0.5 * trap(t) * x**2, w_harm,
                  dt, steps, {0, steps})
n_first, n_last = (density_current(saved[m])[0] for m in (0, steps))
misfit = 0.5 * np.sum(abs(n_last - n_first)) * dx
exc_first, exc_last = (xc_energy(saved[m], w_harm) for m in (0, steps))
assert misfit < 1e-4
assert abs(exc_first - start["exc"]) < 1e-5
assert abs(exc_last - back["exc"]) < 3e-5
print(f"wavefunction on grid: E_xc {exc_first*EV:.4f} eV at start, "
      f"{exc_last*EV:.4f} eV at return")
print(f"grid density difference, start to return: {misfit:.1e} electrons")


# ---------- ground-state functional on Gaussian densities ----------
def ground(k):
    wc, wr = np.sqrt(k), np.sqrt(k - 2 * lam)
    s2 = (1 / wc + 1 / wr) / 4
    tw = (wc + wr) / 4 - lam / (2 * wr)
    return np.sqrt(s2), tw - 1 / (4 * s2) + 2 * lam * s2


(s_hi, e_hi), (s_lo, e_lo) = ground(k0 * (1 - 1e-4)), ground(k0 * (1 + 1e-4))
k_slope = (e_hi - e_lo) / (s_hi - s_lo) / (2 * start["s"])
assert abs(k_slope - start["kxc"]) < 1e-6
print(f"k_xc from slope of ground-state E_xc: {k_slope*CURV:.4f} eV/A^2")

# ---------- a potential that the relation cannot see ----------
c = 1.0 / EV * ANG**4


def decoy(s):
    return c * (x**4 - 6 * s**2 * x**2)


unseen = np.sum(decoy(now["s"]) * dn) * dx
size = np.sum(abs(decoy(now["s"]) * dn)) * dx
assert abs(unseen) < 1e-4 * size


def orbital_misfit(amount):
    """Largest misplaced charge of the Kohn-Sham orbital up to t_r."""
    phi = np.sqrt(gauss_density(start["s"]) / 2).astype(complex)
    kinetic, worst = np.exp(-0.5j * dt * p**2), 0.0
    for m in range(steps):
        mid = model((m + 0.5) * dt)
        v = 0.5 * mid["ks"] * x**2 + amount * decoy(mid["s"])
        half = np.exp(-0.5j * dt * v)
        phi = half * np.fft.ifft(kinetic * np.fft.fft(half * phi))
        exact = gauss_density(model((m + 1) * dt)["s"])
        worst = max(worst, 0.5 * np.sum(abs(2*abs(phi)**2 - exact)) * dx)
    return worst


true_miss, decoy_miss = orbital_misfit(0.0), orbital_misfit(1.0)
assert true_miss < 1e-4
assert decoy_miss > 1e-2
print(f"DECOY c (x^4 - 6 sigma^2 x^2), c = {c*EV/ANG**4:.2f} eV/A^4")
print(f"int decoy dn/dt {abs(unseen)*RATE:.1e} eV/fs; "
      f"int |decoy dn/dt| {size*RATE:.4f} eV/fs")
print(f"largest misplaced charge: {true_miss:.1e} electrons with v_s, "
      f"{decoy_miss:.4f} with v_s + decoy")

# ---------- soft-Coulomb repulsion, non-Gaussian density ----------
w_soft = 1 / np.sqrt((X1 - X2)**2 + 1)


def driven(t):
    return 0.5 * trap(t) * x**2 + 0.05 * np.sin(0.4 * t) * x


dt2, marks = 0.01, [500, 800, 1100, 1400, 1700]
saved = propagate(psi0, driven, w_soft, dt2, marks[-1] + 1,
                  {m + i for m in marks for i in (-1, 0, 1)})
left_side, right_side = [], []
print("SOFT-COULOMB TEST (eV/fs)")
for m in marks:
    (n_b, j_b), (n, j), (n_a, j_a) = (density_current(saved[m + i])
                                      for i in (-1, 0, 1))
    rate_n = (n_a - n_b) / (2 * dt2)
    inside = n > 1e-10
    root = np.sqrt(n)
    u = np.where(inside, j / n, 0)
    du = np.where(inside, (j_a / n_a - j_b / n_b) / (2 * dt2), 0)
    quantum = np.where(inside, derivative(root, 2) / (2 * root), 0)
    # the orbital phase has gradient u; its part is integrated by parts
    ks_power = np.sum((quantum - u**2 / 2) * rate_n - du * j) * dx
    other = np.sum((driven(m * dt2) + w_soft @ n * dx) * rate_n) * dx
    right_side.append(ks_power - other)
    left_side.append((xc_energy(saved[m + 1], w_soft)
                      - xc_energy(saved[m - 1], w_soft)) / (2 * dt2))
    print(f"t {m*dt2*FS:.4f} fs: dE_xc/dt {left_side[-1]*RATE:.4f}, "
          f"int v_xc dn/dt {right_side[-1]*RATE:.4f}")
left_side, right_side = np.array(left_side), np.array(right_side)
scale = max(abs(left_side))
assert scale > 1e-4
assert max(abs(left_side - right_side)) < 2e-3 * scale
print("all good")
```

Printed output:

```
INPUT
centre-of-mass quantum 10.00 eV, relative quantum 6.00 eV
trap curvature k0 13.1234 eV/A^2, repulsion lam 4.1995 eV/A^2
pulse length 0.30 fs, peak stiffening 0.50
initial widths a 0.6173 A, b 0.7969 A, sigma 0.7127 A
RATES at t = 0.10 fs (eV/fs)
sigma 0.6605 A, dsigma/dt -1.6664 A/fs
k 18.0447, k_s 12.2676, k_xc 2.6219 eV/A^2
d(T+W)/dt = 39.7255 ; -int v dn/dt = 39.7255
dT_s/dt = 27.0072 ; -int v_s dn/dt = 27.0071
dE_H/dt = 18.4904 ; int v_H dn/dt = 18.4904
dE_xc/dt = -5.7721 ; int v_xc dn/dt = -5.7721
SAME DENSITY, DIFFERENT E_xc
t 0.0000 fs: E_xc 1.8500 eV, k_xc 2.6575 eV/A^2
t 0.2650 fs: E_xc 1.9985 eV, k_xc 2.6367 eV/A^2
t 0.4719 fs: E_xc 2.0752 eV, k_xc 2.5063 eV/A^2
t 0.6148 fs: E_xc 1.9919 eV, k_xc 2.0676 eV/A^2
t 0.8105 fs: E_xc 2.0313 eV, k_xc 1.9494 eV/A^2
t 0.9560 fs: E_xc 2.0879 eV, k_xc 2.2453 eV/A^2
t 1.1593 fs: E_xc 1.9710 eV, k_xc 2.5137 eV/A^2
largest change, at t = 0.9560 fs: 0.2379 eV = 0.008741 hartree
time integral of int v_xc dn/dt: 0.2379 eV
change of T+W 0.4653 eV, of T_s 0.2275 eV, of E_H -0.0000 eV
wavefunction on grid: E_xc 1.8500 eV at start, 2.0879 eV at return
grid density difference, start to return: 2.3e-06 electrons
k_xc from slope of ground-state E_xc: 2.6575 eV/A^2
DECOY c (x^4 - 6 sigma^2 x^2), c = 1.00 eV/A^4
int decoy dn/dt 9.0e-07 eV/fs; int |decoy dn/dt| 5.4046 eV/fs
largest misplaced charge: 5.3e-06 electrons with v_s, 0.2394 with v_s + decoy
SOFT-COULOMB TEST (eV/fs)
t 0.1209 fs: dE_xc/dt -10.6154, int v_xc dn/dt -10.6153
t 0.1935 fs: dE_xc/dt -8.5807, int v_xc dn/dt -8.5825
t 0.2661 fs: dE_xc/dt 20.0140, int v_xc dn/dt 20.0132
t 0.3386 fs: dE_xc/dt -2.4363, int v_xc dn/dt -2.4362
t 0.4112 fs: dE_xc/dt 9.1728, int v_xc dn/dt 9.1735
all good
```
